# Does the regularised-induction charge transfer vanish in a complete basis?

## Question

I want to split the second-order induction energy of a hydrogen atom, at a distance $R$ from a proton, into polarisation and charge transfer. I have two definitions in front of me.

The first computes the induction energy in a dimer basis (functions on both nuclei) and in a monomer basis (functions on the hydrogen atom alone), and calls the difference charge transfer. The second replaces the potential $-Z/s$ of the proton, $s$ being the distance from it, by $-(Z/s)(1-e^{-\eta s^2})$ and sets $\mathrm{CT}=E_{\rm ind}-E_{\rm ind}(\mathrm{reg})$.

Both seem to work by keeping the electron off the proton, so I take them to be the same quantity. But a large enough monomer basis can describe any function, so the first difference ought to go to zero. Does the regularised charge transfer then vanish in a complete basis as well? If not, how large is it, and how does it depend on $R$?

## Answer

No. The dimer-minus-monomer difference does tend to zero, but the regularised charge transfer is a different quantity with a basis-set limit of its own. Identifying the two is the step that fails.

### Conventions

I use atomic units (bohr, hartree), fixed nuclei and a non-relativistic Hamiltonian. The hydrogen nucleus is at the origin. The second nucleus, of charge $Z>0$ ($Z=1$ for the proton), is at distance $R$ on the $z$ axis. The electron is at distance $r$ from the first and $s$ from the second. The unperturbed atom has

$$H_0=-\tfrac12\nabla^2-\frac1r,\qquad \psi_0=\frac{e^{-r}}{\sqrt\pi},\qquad E_0=-I=-\tfrac12,$$

where $I$ is the ionisation energy. Brackets $\langle\cdots\rangle$ denote averages over $\rho=\psi_0^2$. The full perturbation, the regularised one and their difference are

$$V=-\frac Zs,\qquad V_\eta=-\frac Zs\left(1-e^{-\eta s^2}\right),\qquad W=V-V_\eta=-\frac Zs\,e^{-\eta s^2},\tag{1}$$

with $\eta>0$. The attraction inside $H_0$ is left as it is, and the nuclear repulsion is a constant that drops out at second order.

By the induction energy in a potential $U$ I mean the second-order Rayleigh–Schrödinger energy, with no exchange term:

$$E[U]=-\langle\psi_0|UGU|\psi_0\rangle,\qquad G=\sum_{m\ne0}\frac{|m\rangle\langle m|}{E_m-E_0},\tag{2}$$

where the sum includes the continuum. Thus $E_{\rm ind}=E[V]$ and $E_{\rm ind}(\mathrm{reg})=E[V_\eta]$. The smallest excitation energy is $3/8$, so closure gives

$$0\le -E[U]\le\tfrac83\left(\langle U^2\rangle-\langle U\rangle^2\right).\tag{3}$$

Write a trial first-order wavefunction as $F\psi_0$. By the Hylleraas principle, $E[U]$ is the minimum of

$$J_U[F]=\tfrac12\langle|\nabla F|^2\rangle+2\big\langle(U-\langle U\rangle)F\big\rangle.\tag{4}$$

The minimiser $F_U$, whose additive constant I fix by $\langle F_U\rangle=0$, satisfies

$$\tfrac12\nabla\cdot(\rho\nabla F_U)=\rho\,(U-\langle U\rangle).\tag{5}$$

Since $J_U$ is quadratic,

$$E[U]=-\tfrac12\langle|\nabla F_U|^2\rangle,\qquad J_U[F]-E[U]=\tfrac12\langle|\nabla(F-F_U)|^2\rangle.\tag{6}$$

Every basis $\mathcal B$ is taken to contain $\psi_0$, and $E_{\mathcal B}[U]$ is the minimum of (4) with $F\psi_0$ in its span. A sequence of bases is *complete* if it can make the last expression in (6) arbitrarily small. The Coulomb Sturmians on the hydrogen nucleus form such a sequence. They are the solutions of

$$KS=\frac nr\,S,\qquad K=-\tfrac12\nabla^2+\tfrac12,\qquad n=1,2,\dots,\tag{7}$$

and the one with $n=1$ is $\psi_0$.

With a monomer basis $\mathcal M$ and a dimer basis $\mathcal D$ that contains it, your two definitions read

$$\Delta=E_{\mathcal D}[V]-E_{\mathcal M}[V],\qquad \mathrm{CT}=E[V]-E[V_\eta].\tag{8}$$

### The wrong attempt

**The following derivation is wrong, and so is its result.** Limits are taken along a complete sequence of monomer bases.

**Step A.** The dimer basis describes the whole induction energy, so $E[V]=\lim E_{\mathcal D}[V]$.

**Step B.** Regularising the proton and deleting the functions on the proton both stop the electron from moving there. Hence $E[V_\eta]=\lim E_{\mathcal M}[V]$, and with step A, $\mathrm{CT}=\lim\Delta$.

**Step C.** Enlarging a basis cannot raise a minimum, so $E[V]\le E_{\mathcal D}[V]\le E_{\mathcal M}[V]$. Therefore

$$0\le-\Delta\le E_{\mathcal M}[V]-E[V].$$

**Step D.** By (6) and completeness the right-hand side tends to zero, so $\Delta\to0$.

Steps B and D together give

$$\mathrm{CT}=0\quad\text{for every }R\text{ and every }\eta.\qquad\textbf{(wrong)}$$

### The symptom

The parameter $\eta$ has disappeared. The result claims that the regularised proton induces the same energy as the bare one, however shallow its well is made. The depth of the well lets us test that claim.

With $t=\sqrt\eta\,s$,

$$V_\eta=-Z\sqrt\eta\;\frac{1-e^{-t^2}}{t}.$$

This vanishes at $t=0$ and as $t\to\infty$, and it is negative in between. Its derivative is zero where $e^{t^2}=1+2t^2$. That equation has one positive root, $t_0$ = 1.121, at which $(1-e^{-t^2})/t$ takes the value $d$ = 0.638. The regularised well therefore has the depth

$$V_0=d\,Z\sqrt\eta\qquad\text{at}\qquad s=t_0/\sqrt\eta.\tag{9}$$

A quantity confined to an interval of length $V_0$ has a variance of at most $V_0^2/4$. Inserting this in (3) gives

$$|E[V_\eta]|\le\tfrac23\,d^2Z^2\eta.\tag{10}$$

On the other hand, $E[V]$ does not depend on $\eta$, and it is strictly negative because $V$ is not a constant. So

$$\mathrm{CT}\le E[V]+\tfrac23d^2Z^2\eta<0\qquad\text{whenever}\qquad\eta<\eta_*=\frac{3\,|E[V]|}{2d^2Z^2}.$$

For a proton at $R$ = 4 bohr, the value of $E[V]$ from (15) below gives $\eta_*$ = 0.0360 bohr$^{-2}$. As $\eta\to0$, the bound (10) forces $\mathrm{CT}\to E[V]$, the entire induction energy. No basis entered this argument, so it contradicts the supposed complete-basis result.

### The faulty line

It is **step B**. Steps A, C and D are correct, and they prove that $\Delta$ vanishes in a complete basis.

Deleting basis functions restricts the trial functions but leaves the functional $J_V$ unchanged. Completing the monomer basis lifts the restriction, because functions centred on the hydrogen nucleus then approximate $F_V$ in the sense of (6), in the neighbourhood of the proton as well as elsewhere. Regularising replaces $J_V$ by another functional, $J_{V_\eta}$, and that change remains however large the basis becomes.

The correct limit is $\lim E_{\mathcal M}[V]=E[V]$. The two sides of the equation asserted in step B thus differ by

$$\lim E_{\mathcal M}[V]-E[V_\eta]=E[V]-E[V_\eta]=\mathrm{CT}.$$

Step B sets to zero the very quantity that was to be calculated.

### The mended derivation

**1. Use one basis and two potentials.** Define

$$\mathrm{CT}_{\mathcal B}=E_{\mathcal B}[V]-E_{\mathcal B}[V_\eta].$$

Both $V\psi_0$ and $V_\eta\psi_0$ are square-integrable, so both energies are finite by (3). By (6), each term converges along any complete sequence of bases. Hence $\mathrm{CT}_{\mathcal B}\to\mathrm{CT}$, and monomer and dimer bases give the same limit.

**2. Isolate the short-range part.** Put $V_\eta=V-W$ in (2) and use $F_V\psi_0=-GV\psi_0$:

$$\mathrm{CT}=2X+T,\qquad X=\langle WF_V\rangle,\qquad T=-E[W]\ge0.\tag{11}$$

Each term contains $W$, which is cut off by a Gaussian around the proton. To find $X$ we need the response $F_V$ to the bare charge.

**3. Solve for the response.** The shell theorem gives

$$\langle V\rangle=-\frac{Zw}{R},\qquad w=1-(1+R)e^{-2R}.$$

Introduce shifted spheroidal coordinates $u=r+s-R\in[0,\infty)$ and $v=R-r+s\in[0,2R]$. The proton is at $u=v=0$, and the hydrogen nucleus is at $u=0$, $v=2R$. With $P=u(u+2R)$ and $Q=v(2R-v)$ one has $4rs=P+Q$ and, for axially symmetric functions,

$$\rho\,d^3r=\frac{rs}{R}\,e^{-2R-u+v}\,du\,dv,\qquad|\nabla F|^2=\frac{P(\partial_uF)^2+Q(\partial_vF)^2}{rs}.\tag{12}$$

Equation (5) for $U=V$ becomes

$$(\partial_u-1)(P\,\partial_uF_V)+(\partial_v+1)(Q\,\partial_vF_V)=-Z\left[2R+u-v-\frac{w}{2R}(P+Q)\right].$$

The right-hand side is a function of $u$ plus a function of $v$. So put $F_V=Z[f(u)+g(v)-C]$, with $C=\langle f+g\rangle$. With a separation constant $k$,

$$(\partial_u-1)(Pf')=k-u+\frac{wP}{2R},\qquad(\partial_v+1)(Qg')=-k-2R+v+\frac{wQ}{2R}.$$

Requiring $f'$ to be finite at $u=0$ and free of exponential growth fixes $k=1-w-w/R$. The solutions that are finite over the whole ranges of $u$ and $v$ are

$$f'=-\frac{w}{2R}+\frac{1-w/R}{u+2R},\qquad g'=\frac{w}{2R}-\Big(1+\frac1R\Big)\left[\frac{1-e^{-v}}{v}-\frac{e^{-v}-e^{-2R}}{2R-v}\right],\tag{13}$$

as substitution confirms. In terms of $\operatorname{Ein}(x)=\int_0^x(1-e^{-t})\,dt/t$, they integrate to

$$\begin{aligned}f&=-\frac{wu}{2R}+\Big(1-\frac wR\Big)\ln(u+2R),\\ g&=\frac{wv}{2R}-\Big(1+\frac1R\Big)\left[\operatorname{Ein}(v)-e^{-2R}\operatorname{Ein}(v-2R)\right].\end{aligned}\tag{14}$$

From (6) and (12), the complete-basis induction energy is

$$E[V]=-\frac{Z^2}{2R}\left[(1-e^{-2R})\int_0^\infty e^{-u}Pf'^2\,du+\int_0^{2R}e^{v-2R}Qg'^2\,dv\right].\tag{15}$$

**4. Take $R$ large at fixed $\eta$ and $Z$.** Equation (14) gives the difference between the values of $F_V$ at the two nuclei:

$$F_V(\text{proton})-F_V(\text{origin})=Z\left\{\Big(1+\frac1R\Big)\left[\operatorname{Ein}(2R)+e^{-2R}\operatorname{Ein}(-2R)\right]-w\right\}.$$

Here $\operatorname{Ein}(2R)=\ln R+O(1)$ and $e^{-2R}\operatorname{Ein}(-2R)=O(1/R)$, so the difference is $Z\ln R+O(1)$.

For $R\ge1$ the derivatives (13) are bounded by constants independent of $R$, and $|\nabla u|,|\nabla v|\le2$. The gradient of $F_V$ is therefore bounded independently of $R$. Together with $\langle F_V\rangle=0$ and $\langle r\rangle=3/2$, this makes $F_V(\text{origin})=O(1)$. The same gradient bound, applied around the proton, gives

$$F_V=Z\ln R+O(1+s).\tag{16}$$

Next we need the density near the proton. Let $s_z$ be the $z$ component of the electron's position relative to the proton. From $r^2=R^2+2Rs_z+s^2$,

$$R+s_z\le r\le R+s_z+\frac{s^2}{2R}.$$

Thus $\rho$ equals $\pi^{-1}e^{-2R}e^{-2s_z}$ up to a relative error of at most $s^2/R$. The Gaussian in $W$ makes the integrals over $s$ converge, and the angular average of $e^{-2s_z}$ is $\sinh(2s)/(2s)$. It follows that

$$\langle W\rangle=-Z\,a(\eta)\,e^{-2R}\left[1+O(1/R)\right],$$

$$a(\eta)=2\int_0^\infty e^{-\eta s^2}\sinh 2s\,ds=\sqrt{\frac\pi\eta}\;e^{1/\eta}\operatorname{erf}\!\left(\eta^{-1/2}\right).\tag{17}$$

The same estimate of $\rho$ shows that $\langle|W|(1+s)\rangle$ and $\langle W^2\rangle$ are $O(e^{-2R})$. The first of these controls the remainder that (16) leaves in $X$. The second, through (3), gives $T=O(e^{-2R})$. Equation (11) then yields

$$\boxed{\;\mathrm{CT}=-2Z^2a(\eta)\,e^{-2R}\left[\ln R+O(1)\right]\;}\tag{18}$$

Since $a(\eta)>0$, the charge transfer is negative at all sufficiently large $R$, for every fixed $\eta$.

The exponential is that of the donor density at the acceptor, $\exp(-2\sqrt{2I}\,R)$ with $I=1/2$. For this system the prefactor grows logarithmically, more slowly than any positive power of $R$. The choice of $\eta$ changes the amplitude but leaves the decay constant alone.

**5. The multipole coefficients are unchanged.** The multipole induction coefficients are the coefficients of the asymptotic series of the induction energy in powers of $1/R$. By (18), $R^p\,\mathrm{CT}\to0$ for every power $p$. Hence $E[V]$ and $E[V_\eta]$ have the same series term by term, beginning with the dipole term $-9Z^2/(4R^4)$. Regularisation leaves the whole multipole series in the polarisation part, whatever the value of $\eta$.

### The size of the error

Take $Z=1$, $R$ = 4 bohr and an assumed model parameter $\eta$ = 3 bohr$^{-2}$. By (9), the well is 1.11 hartree deep at 0.647 bohr from the proton. Equation (15) gives $E[V]$ = −266 meV. Integrating $WF_V$ with (12) and (14) gives $2X$ = -22.51 meV. Neither number involves a basis.

The remaining term $T$ can be bounded from both sides.

**Lower bound.** Minimise (4) for $U=W$ over the $N^2$ trial functions

$$\phi_{jl}=\exp\left[-\tfrac35(ju+lv)\right],\qquad j=0,\dots,N-1,\quad l=1,\dots,N.$$

Label them by a single index $\alpha$, and set $A_{\alpha\beta}=\tfrac12\langle\nabla\phi_\alpha\cdot\nabla\phi_\beta\rangle$ and $b_\alpha=\langle(W-\langle W\rangle)\phi_\alpha\rangle$. The minimum is $-T_N$, where

$$T_N=\mathbf b^{\mathsf T}\mathbf A^{-1}\mathbf b\le T.$$

Each value of $2X+T_N$ is therefore a lower bound on CT.

| Trial functions | $T_N$ (meV) | $2X+T_N$ (meV) |
|---|---|---|
| 4 | 2.65 | -19.85 |
| 9 | 2.65 | -19.85 |
| 16 | 2.67 | -19.84 |

The last enlargement changes the result by less than 1 %, and I take the last row as the estimate of CT.

**Upper bound.** With $\chi=F\psi_0$, the first term of (4) is $\langle\chi|H_0-E_0|\chi\rangle$, and $H_0-E_0=K-1/r$. Adding a multiple of $\psi_0$ to $\chi$ does not change $J_W$, so we may remove the $n=1$ Sturmian from $\chi$.

The Sturmians are orthogonal with weight $1/r$, and by (7) the operator $K-1/r$ acts on each as $(1-1/n)K$. For $n\ge2$ this gives $H_0-E_0\ge K/2$. Also $K\ge1/s$, because a hydrogen atom centred on the proton has no energy below $-1/2$. Therefore

$$J_W\ge\int\left[\frac{\chi^2}{2s}+2\chi\,(W-\langle W\rangle)\psi_0\right]d^3r.$$

Minimising the integrand point by point gives

$$T\le2\big\langle s\,(W-\langle W\rangle)^2\big\rangle,$$

and the right-hand side is 6.63 meV. The complete-basis charge transfer of this model thus lies between −19.8 meV and −15.9 meV, an interval that excludes zero.

| Complete-basis quantity | Wrong attempt | Mended estimate |
|---|---|---|
| $E_{\rm ind}$ (meV) | −266 | −266 |
| $E_{\rm ind}(\mathrm{reg})$ (meV) | −266 | −246 |
| $\Delta$ (meV) | 0 | 0 |
| CT (meV) | 0 | −19.8 |

Equating the two definitions loses the whole regularised charge transfer. At this distance and this $\eta$ it counts as polarisation about 20 meV of binding, or 7.5 % of the induction energy, which the regularised definition assigns to charge transfer.